# Why a surface band keeps its energy while its photoemission intensity varies: test program

```python
"""Photoemission from a true surface band at fixed parallel wavevector.

Result under test: the line stays at E_kin - h nu = E_s(k), while its weight is
|Q F(Q)|^2 S, with layer factor
    S = (1 - r^2) / (1 + rho^2 + 2 rho cos(q d)),  rho = r exp(-d / (2 lambda)).
Model: one orbital per atom, zincblende (001), P layer on top, k along x.
r = t1/t2: ratio of the alternating layer hoppings; d: P-P layer period;
q: perpendicular wavevector of the final wave in the crystal;
lambda: intensity escape length; Q = q + i/(2 lambda); F: orbital transform.
Energies in eV from the vacuum level, lengths in nm, depth z > 0 in the crystal.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
HBAR_FS = const.hbar / const.e * 1e15                     # eV fs
HBARC = const.hbar * const.c / const.e * 1e9              # eV nm

# Round model parameters: d and a are close to InP(001); the level splitting is
# set near the InP band gap, not to the larger real P-In level difference
d, a = 0.29, 0.42
level_P, half_split = -6.0, 0.7
t, t_plane = 1.5, 0.1
V0, lam, width = 10.0, 0.6, 0.04
kx = 5.0
center = level_P + half_split


def in_plane(k):
    return 2 * t_plane * np.cos(k * a)


def hoppings(k_x, k_y):
    return 2 * t * np.cos(k_x * a / 2), 2 * t * np.cos(k_y * a / 2)


def chain(k_x, k_y, cells):
    """Eigenstates of a slab at fixed parallel wavevector."""
    h1, h2 = hoppings(k_x, k_y)
    diag = np.tile([level_P, level_P + 2 * half_split], cells) + in_plane(k_x)
    off = np.tile([-h1, -h2], cells)[:-1]
    return eigh_tridiagonal(diag, off)


def gap_states(k_x, k_y, energies):
    h1, h2 = hoppings(k_x, k_y)
    edge = np.hypot(half_split, h1 - h2)
    return np.where(abs(energies - center - in_plane(k_x)) < 0.99 * edge)[0]


def q_final(e_kin, k):
    return np.sqrt((e_kin + V0) / HB2M - k**2)


def layer_factor(q, r, escape):
    rho = r * np.exp(-d / (2 * escape))
    return (1 - r**2) / (1 + rho**2 + 2 * rho * np.cos(q * d))


def orbital_factor(q):
    Q = q + 0.5j / lam
    norm = 1 / np.sqrt(width * np.sqrt(np.pi))
    F = norm * width * np.sqrt(2 * np.pi) * np.exp(-(Q * width)**2 / 2)
    return abs(Q * F)**2


# --- Surface state: existence, energy and decay from diagonalization
cells = 400
energies, vectors = chain(kx, 0.0, cells)
inside = gap_states(kx, 0.0, energies)
assert len(inside) == 2                     # one state at each slab face
surf = inside[np.argmax(abs(vectors[0, inside]))]
E_s = energies[surf]
c_P, c_In = vectors[0::2, surf], vectors[1::2, surf]
t1, t2 = hoppings(kx, 0.0)
r = t1 / t2
assert abs(E_s - level_P - in_plane(kx)) < 1e-9
assert np.allclose(c_P[1:8] / c_P[:7], -r, atol=1e-7)
assert np.max(abs(c_In)) < 1e-7
# With the hopping order reversed the slab has no state in the gap
assert len(gap_states(0.0, kx, chain(0.0, kx, cells)[0])) == 0

# --- Layer factor: explicit sum over the diagonalized state
photon = np.linspace(15, 115, 2001)
q_scan = q_final(photon + E_s, kx)
depth_P = d * np.arange(cells)
explicit = abs(np.exp(np.outer(1j * q_scan - 0.5 / lam, depth_P)) @ c_P)**2
assert np.allclose(explicit, layer_factor(q_scan, r, lam), rtol=1e-6)


def photon_at(order):
    """Photon energy at which q d = order * pi."""
    return HB2M * ((order * np.pi / d)**2 + kx**2) - V0 - E_s


window = (photon > 20) & (photon < 65)
best = photon[window][np.argmax(explicit[window])]
assert abs(best - photon_at(3)) < 0.06      # scan step is 0.05 eV

# --- Real-space slab, finite in depth and periodic along x
nx, nz, m_k = 12, 20, 4
k_slab = 2 * np.pi * m_k / (nx * a)
size = 2 * nx * nz
H = np.zeros((size, size))
x, z = np.zeros(size), np.zeros(size)


def site(n, m, species):
    return 2 * (n * nx + m % nx) + species


def link(i, j, value):
    H[i, j] += value
    H[j, i] += value


for n in range(nz):
    for m in range(nx):
        p, ind = site(n, m, 0), site(n, m, 1)
        H[p, p], H[ind, ind] = level_P, level_P + 2 * half_split
        x[p], z[p] = (m + n / 2) * a, n * d
        x[ind], z[ind] = (m + (n + 1) / 2) * a, (n + 0.5) * d
        link(p, ind, -t)
        link(p, site(n, m - 1, 1), -t)
        link(p, site(n, m + 1, 0), t_plane)
        link(ind, site(n, m + 1, 1), t_plane)
        if n + 1 < nz:
            link(ind, site(n + 1, m, 0), -2 * t)
E2, U2 = np.linalg.eigh(H)
near = (E2 > -6.6) & (E2 < -5.4)
for hv in (30.0, 50.0, 90.0):
    q2 = q_final(hv + level_P + in_plane(k_slab), k_slab)
    wave = np.exp(-1j * k_slab * x + (1j * q2 - 0.5 / lam) * z)
    weight = abs(wave @ U2[:, near])**2
    mean = np.sum(weight * E2[near]) / weight.sum()
    spread = np.sqrt(np.sum(weight * (E2[near] - mean)**2) / weight.sum())
    assert abs(mean - level_P - in_plane(k_slab)) < 1e-6 and spread < 1e-5
    r2 = np.cos(k_slab * a / 2)
    assert abs(weight.sum() / nx / layer_factor(q2, r2, lam) - 1) < 1e-5

# --- Matrix element of d/dz by quadrature with Gaussian orbitals
grid = np.linspace(-0.5, 9.0, 38001)
psi_slope = np.zeros_like(grid)
for n in range(30):
    s = grid - n * d
    psi_slope += c_P[n] * (-s / width**2) * np.exp(-s**2 / (2 * width**2))
psi_slope /= np.sqrt(width * np.sqrt(np.pi))
for hv in (20.0, 37.0, 68.0, 100.0):
    qq = q_final(hv + E_s, kx)
    integrand = np.exp((1j * qq - 0.5 / lam) * grid) * psi_slope
    numeric = abs(np.sum(integrand) * (grid[1] - grid[0]))**2
    assert abs(numeric / (orbital_factor(qq) * layer_factor(qq, r, lam)) - 1) < 1e-5


# --- Line position from a light pulse, by quadrature over time
def intensity(e_kin):
    qq = q_final(e_kin, kx)
    return orbital_factor(qq) * layer_factor(qq, r, lam)


tau = 5.0
sigma = HBAR_FS / (np.sqrt(2) * tau)
times = np.arange(-8 * tau, 8 * tau, 0.005)


def line_centroid(hv):
    e_f = hv + E_s + np.linspace(-8, 8, 241) * sigma
    pulse = np.exp(-times**2 / (2 * tau**2)) * np.cos(hv * times / HBAR_FS)
    amp = np.array([np.sum(pulse * np.exp(1j * (e - E_s) * times / HBAR_FS))
                    for e in e_f])
    spectrum = abs(amp)**2 * intensity(e_f)
    return np.sum(e_f * spectrum) / spectrum.sum() - hv


hv_slope = 50.0
step = 1e-3
e0 = hv_slope + E_s
slope = (np.log(intensity(e0 + step)) - np.log(intensity(e0 - step))) / (2 * step)
shift_pulse = line_centroid(hv_slope) - E_s
shift_rule = sigma**2 * slope
assert abs(shift_pulse / shift_rule - 1) < 0.02

orders = (2, 3, 4, 5)
rows = []
for order in orders:
    hv = photon_at(order)
    qq = q_final(hv + E_s, kx)
    rows.append((order, hv, qq, line_centroid(hv),
                 layer_factor(qq, r, lam), orbital_factor(qq)))
assert all(abs(row[3] - E_s) < 0.005 for row in rows)
reference = rows[1][4] * rows[1][5]


# --- Bulk band for comparison: direct-transition rule against slab spectrum
def bulk_band(q):
    return center + in_plane(kx) - np.sqrt(
        half_split**2 + t1**2 + t2**2 + 2 * t1 * t2 * np.cos(q * d))


top = center + in_plane(kx) - np.hypot(half_split, t2 - t1)
long_escape = 20.0
all_depths = 0.5 * d * np.arange(2 * cells)
valence = energies < top + 1e-3
e_scan = np.arange(-11.0, top + 0.1, 0.002)
bulk_rows = []
for hv in (45.0, 50.0, 55.0, 60.0):
    qi = q_final(hv + energies[valence], kx)
    waves = np.exp(np.outer(1j * qi - 0.5 / long_escape, all_depths))
    wt = abs(np.sum(waves * vectors[:, valence].T, axis=1))**2
    lines = np.exp(-(e_scan[:, None] - energies[valence])**2 / (2 * 0.03**2))
    peak = e_scan[np.argmax(lines @ wt)]
    rule = brentq(lambda e: e - bulk_band(q_final(hv + e, kx)), -11.5, -6.5)
    assert abs(peak - rule) < 0.05          # line broadening is 0.03 eV
    bulk_rows.append((hv, peak, rule))
assert bulk_rows[0][1] - bulk_rows[-1][1] > 0.5

# --- Fixed angle instead of fixed parallel wavevector
hv_a, hv_b = photon_at(3), photon_at(4)
sin_a = kx / np.sqrt((hv_a + E_s) / HB2M)
sin_b = kx / np.sqrt((hv_b + E_s) / HB2M)


def mismatch(k):
    e_kin = hv_b + level_P + in_plane(k)
    return k - sin_a * np.sqrt(e_kin / HB2M)


k_drift = brentq(mismatch, kx, 10.0)
angle_shift = in_plane(k_drift) - in_plane(kx)

# --- Sizes of neglected effects
k_light = photon_at(5) / HBARC
light_shift = max(abs(in_plane(kx + s * k_light) - in_plane(kx)) for s in (-1, 1))
doping, bending, eps_r = 1e24, 0.5, 12.5    # m^-3, V, relative permittivity
field = np.sqrt(2 * const.e * doping * bending / (eps_r * const.epsilon_0))
mean_depth = np.sum(c_P**2 * depth_P)
u2 = 1e-4                                   # nm^2, rough mean-square motion
thermal = np.exp(-u2 * (rows[3][2]**2 - rows[1][2]**2))


def contrast(escape):
    rho = r * np.exp(-d / (2 * escape))
    return ((1 + rho) / (1 - rho))**2


print(f"layer period d = {d} nm, surface mesh a = {a} nm, kx = {kx} nm^-1")
print(f"P level = {level_P} eV, P-In level splitting = {2*half_split:.1f} eV")
print(f"hopping t = {t} eV, in-plane hopping t' = {t_plane} eV")
print(f"inner potential V0 = {V0} eV, escape length = {lam} nm")
print(f"Gaussian orbital width = {width} nm")
print(f"t1 = {t1:.4f} eV, t2 = {t2:.4f} eV, r = {r:.4f}")
print(f"surface state energy E_s = {E_s:.4f} eV")
print(f"projected valence edge = {top:.4f} eV, E_s above it by {E_s-top:.4f} eV")
print(f"mean depth of surface state = {mean_depth:.4f} nm")
print(f"rho = {r*np.exp(-d/(2*lam)):.4f}, layer contrast = {contrast(lam):.3f}")
print("qd/pi | h nu (eV) | q (nm^-1) | line (eV) | S | orbital rel. | total rel.")
for order, hv, qq, line, S, orb in rows:
    print(f"{order} | {hv:.2f} | {qq:.2f} | {line:.4f} | {S:.4f} | "
          f"{orb/rows[1][5]:.4f} | {S*orb/reference:.4f}")
print(f"total intensity ratio, qd=3pi to 4pi = "
      f"{reference/(rows[2][4]*rows[2][5]):.2f}")
print(f"pulse duration parameter = {tau} fs, line std. deviation = {sigma:.4f} eV")
print(f"at h nu = {hv_slope} eV: d ln I/dE = {slope:.4f} eV^-1")
print(f"centroid shift: pulse {shift_pulse*1e3:.4f} meV, rule {shift_rule*1e3:.4f} meV")
print(f"bulk comparison uses escape length {long_escape} nm to sharpen k_z")
for hv, peak, rule in bulk_rows:
    print(f"bulk peak at h nu = {hv:.0f} eV: slab {peak:.3f} eV, rule {rule:.3f} eV")
print(f"angle for kx: {np.degrees(np.arcsin(sin_a)):.2f} deg at {hv_a:.2f} eV, "
      f"{np.degrees(np.arcsin(sin_b)):.2f} deg at {hv_b:.2f} eV")
print(f"angle held instead: kx drifts to {k_drift:.3f} nm^-1, "
      f"line moves {angle_shift:.4f} eV")
print(f"photon wavevector at {photon_at(5):.2f} eV = {k_light:.3f} nm^-1, "
      f"largest line shift {light_shift:.4f} eV")
print(f"band bending {bending} V, doping {doping*1e-6:.0e} cm^-3, eps_r {eps_r}: "
      f"field {field*1e-8:.3f} MV/cm")
print(f"field times mean depth = {field*1e-9*mean_depth*1e3:.2f} meV")
print(f"thermal factor, 5pi relative to 3pi, u^2 = {u2} nm^2: {thermal:.3f}")
V0 += 2.0
print(f"V0 raised by 2 eV: 3pi maximum of S alone moves to {photon_at(3):.2f} eV")
print(f"layer contrast for escape length 0.4 nm: {contrast(0.4):.2f}, "
      f"1.0 nm: {contrast(1.0):.2f}")
print("tests ok")
```

It prints:

```
layer period d = 0.29 nm, surface mesh a = 0.42 nm, kx = 5.0 nm^-1
P level = -6.0 eV, P-In level splitting = 1.4 eV
hopping t = 1.5 eV, in-plane hopping t' = 0.1 eV
inner potential V0 = 10.0 eV, escape length = 0.6 nm
Gaussian orbital width = 0.04 nm
t1 = 1.4927 eV, t2 = 3.0000 eV, r = 0.4976
surface state energy E_s = -6.1010 eV
projected valence edge = -7.0629 eV, E_s above it by 0.9619 eV
mean depth of surface state = 0.0954 nm
rho = 0.3908, layer contrast = 5.211
qd/pi | h nu (eV) | q (nm^-1) | line (eV) | S | orbital rel. | total rel.
2 | 14.94 | 21.67 | -6.1008 | 0.3890 | 1.1374 | 0.2183
3 | 37.29 | 32.50 | -6.1011 | 2.0271 | 1.0000 | 1.0000
4 | 68.59 | 43.33 | -6.1012 | 0.3890 | 0.4774 | 0.0916
5 | 108.83 | 54.17 | -6.1013 | 2.0271 | 0.1376 | 0.1376
total intensity ratio, qd=3pi to 4pi = 10.91
pulse duration parameter = 5.0 fs, line std. deviation = 0.0931 eV
at h nu = 50.0 eV: d ln I/dE = -0.1008 eV^-1
centroid shift: pulse -0.8738 meV, rule -0.8738 meV
bulk comparison uses escape length 20.0 nm to sharpen k_z
bulk peak at h nu = 45 eV: slab -7.608 eV, rule -7.607 eV
bulk peak at h nu = 50 eV: slab -8.260 eV, rule -8.259 eV
bulk peak at h nu = 55 eV: slab -8.876 eV, rule -8.876 eV
bulk peak at h nu = 60 eV: slab -9.384 eV, rule -9.383 eV
angle for kx: 10.06 deg at 37.29 eV, 7.09 deg at 68.59 eV
angle held instead: kx drifts to 7.072 nm^-1, line moves -0.0961 eV
photon wavevector at 108.83 eV = 0.552 nm^-1, largest line shift 0.0423 eV
band bending 0.5 V, doping 1e+18 cm^-3, eps_r 12.5: field 0.380 MV/cm
field times mean depth = 3.63 meV
thermal factor, 5pi relative to 3pi, u^2 = 0.0001 nm^2: 0.829
V0 raised by 2 eV: 3pi maximum of S alone moves to 35.29 eV
layer contrast for escape length 0.4 nm: 4.24, 1.0 nm: 6.31
tests ok
```
